# Comment on inferring exotic physics from a Planckian scattering rate: test program

```python
# Result under test: phonons relax the current of a metal at the rate
#   1/tau = 2 pi lambda (k T / hbar) B(theta/T),  B -> 1 when T >> theta.
# B assumes a Fermi-surface shift phi that is the same at every energy. This
# makes the rate an upper bound: close at T >= theta, about 30 % too high
# at theta/5 and at theta/10, and closer again by theta/20.
# lambda: electron-phonon coupling; theta: Debye temperature;
# r = theta/T; u = phonon energy / (k theta), between 0 and 1.
# Model: alpha^2F = lambda u^2 and 1 - cos(scattering angle) = 2 u^2;
# the phonons are assumed to stay in equilibrium, without drag.
# Unless a unit is named, energies are in k T and rates in k T / hbar.
import numpy as np
from scipy import constants as const
from scipy.fft import fftn, ifftn
from scipy.integrate import quad
from scipy.special import expit, j0, zeta

pi = np.pi
nodes, weights = np.polynomial.legendre.leggauss(24)
U, WU = (nodes + 1) / 2, weights / 2


def bloch_factor(r):
    """Constant-phi transport rate over its classical value 2 pi lambda."""
    def integrand(u):
        x = r * u / 2
        return 4 * u**3 * (x / np.sinh(x))**2
    return quad(integrand, 0, 1, epsabs=1e-13, limit=200)[0]


def boltzmann(lam, r, m=24):
    """Linearised Boltzmann rate; the grid adds up to 0.2 % at 300 K."""
    h = r / m
    n = int(12 / h)
    index = np.arange(-n, n + 1)
    eps = h * index
    jump = index[None, :] - index[:, None]
    d = h * jump
    u = np.abs(jump) / m
    edge = np.where(u < 1, 1.0, np.where(np.abs(jump) == m, 0.5, 0.0))
    bose = np.abs(np.expm1(d))
    bose[jump == 0] = 1.0
    blocking = (1 + np.exp(-eps))[:, None] / (1 + np.exp(-eps))[None, :]
    rate = 2 * pi * lam * u**2 * edge / bose * blocking * h
    width = rate.sum(axis=1)
    matrix = np.diag(width) - rate * (1 - 2 * u**2)
    phi = np.linalg.solve(matrix, np.ones(len(eps)))
    tau = np.sum(expit(eps) * expit(-eps) * phi) * h
    return 1 / tau, eps, width


def mass_enhancement(lam, r):
    """Minus the slope of the real self-energy at the Fermi level."""
    def thermal(x):
        return expit(x) * expit(-x)
    total = 0.0
    for u, w in zip(U, WU):
        pv = -quad(thermal, -40, 40, weight='cauchy', wvar=r * u,
                   limit=300)[0]
        total += w * 2 * lam * r * u**2 * pv
    return total


def enhancement_from_widths(eps, width):
    """Same slope by Kramers-Kronig from the level widths."""
    h = eps[1] - eps[0]
    c = len(eps) // 2
    last = int(10 / h)
    x = eps[c + 1:c + last + 1]
    g = (width[c + 1:c + last + 1] - width[c]) / x**2
    integral = h * (g[0] + 2 * g.sum() - g[-1])
    tail = 2 * (width[c + last] - width[c]) / x[-1]
    return (integral + tail) / (2 * pi)


def energy_relaxation(lam, r):
    """Electron cooling rate from the two-temperature collision integral."""
    eps = np.linspace(-25, 25, 1001)
    step = eps[1] - eps[0]

    def power(te):
        result = 0.0
        for u, w in zip(U, WU):
            q = r * u
            n = 1 / np.expm1(q)
            f = expit(-eps / te)
            emit = f * expit((eps - q) / te) * (n + 1)
            absorb = f * expit((eps + q) / te) * n
            net = np.sum(emit - absorb) * step
            result += w * r * 2 * pi * lam * u**2 * q * net
        return result
    slope = (power(1.01) - power(0.99)) / 0.02
    return slope / (pi**2 / 3)


def kubo_ratio(width, kt, ef):
    """Kubo bubble over Drude value; all three arguments in one unit."""
    x = np.linspace(-15, 15, 121)
    thermal = expit(x) * expit(-x) * (x[1] - x[0])
    count = 20000
    angle = (np.arange(count) + 0.5) * pi / count - pi / 2
    shift = width / 2 * np.tan(angle)
    jac = width / 2 / np.cos(angle)**2 * pi / count
    spectral = width / (2 * pi) / (shift**2 + width**2 / 4)
    total = 0.0
    for energy, w in zip(x * kt, thermal):
        velocity2_dos = np.maximum(1 + (energy + shift) / ef, 0)**1.5
        total += w * np.sum(velocity2_dos * spectral**2 * jac)
    return pi * width * total


# Density of states per spin and site at the centre of a cubic band,
# hopping energy = 1, from the return amplitude of a free wave.
dt_dos = 0.02
times_dos = np.arange(0, 4000, dt_dos)
returns = j0(2 * times_dos)**3
dos = (returns.sum() - returns[0] / 2) * dt_dos / pi


def frozen_lattice_rate(lam, kt, samples=8, size=32, dt=0.2):
    """Decay rate of a plane wave among frozen thermal displacements."""
    rng = np.random.default_rng(7)
    k = 2 * pi * np.arange(size) / size
    c = -2 * np.cos(k)
    band = c[:, None, None] + c[None, :, None] + c[None, None, :]
    kinetic = np.exp(-1j * dt * band)
    site = np.arange(size)
    phase = site[:, None, None] + site[None, :, None] + site[None, None, :]
    start = np.exp(1j * pi / 2 * phase)
    spring = 1.0
    force = np.sqrt(lam * spring / dos)
    logs = np.zeros(50)
    for _ in range(samples):
        displacement = rng.normal(0, np.sqrt(kt / spring), (size,) * 3)
        half = np.exp(-0.5j * dt * force * displacement)
        psi = start.copy()
        for step in range(50):
            psi = half * ifftn(kinetic * fftn(half * psi))
            logs[step] += np.log(abs(np.vdot(start, psi) / size**3)**2)
    t = dt * np.arange(1, 51)
    use = t >= 3
    return -np.polyfit(t[use], logs[use] / samples, 1)[0]


# Classical disorder alone must give 2 pi lambda k T / hbar.
# Tolerance: finite sampling and the next order in the disorder.
lam_lattice = 0.5
print(f"frozen lattice: lambda = {lam_lattice}, 2 pi lambda ="
      f" {2 * pi * lam_lattice:.3f}")
print(f"frozen lattice: states per spin, site, hopping = {dos:.4f}")
for kt in (0.01, 0.02):
    measured = frozen_lattice_rate(lam_lattice, kt) / kt
    print(f"frozen lattice: kT = {kt} hopping, rate ="
          f" {measured:.2f} kT/hbar")
    assert abs(measured / (2 * pi * lam_lattice) - 1) < 0.06

# Limits of the Bloch factor.
assert abs(bloch_factor(0.3) - (1 - 0.3**2 / 18)) < 1e-4
assert abs(bloch_factor(60) * 60**4 / (480 * zeta(5)) - 1) < 1e-3
# At low temperature the full mass enhancement lambda must return;
# thermal corrections at r = 30 are of order two per cent.
assert abs(mass_enhancement(1.0, 30.0) - 1) < 0.05

T = 300.0
kT_J = const.k * T
kT_eV = kT_J / const.e
planck_rate = kT_J / const.hbar
print(f"temperature = {T:.0f} K, kT = {kT_eV:.5f} eV")
print(f"kT/hbar = {planck_rate:.3e} 1/s")
print(f"lambda for a rate of exactly kT/hbar = {1 / (2 * pi):.3f}")

# Rough typical values: coupling, Debye temperature (K), Fermi energy (eV),
# Grueneisen parameter, volume expansion coefficient (1/K).
metals = {"Cu": (0.13, 340.0, 7.0, 2.0, 5e-5),
          "Pb": (1.5, 100.0, 10.0, 3.0, 9e-5)}
plasma_eV = 9.0
speed = 1.0e6
print(f"both: plasma energy = {plasma_eV} eV, speed = {speed:.1e} m/s")
plasma = plasma_eV * const.e / const.hbar
coefficient = {}
for name, (lam, theta, ef, gamma, expansion) in metals.items():
    r = theta / T
    factor = bloch_factor(r)
    rate = 2 * pi * lam * factor
    coefficient[name] = rate
    full, eps, width = boltzmann(lam, r)
    assert abs(full / rate - 1) < 0.01
    level = 4 * pi * lam * np.sum(WU * r * U**2 / np.sinh(r * U))
    assert abs(width[len(eps) // 2] / level - 1) < 0.005
    enhancement = mass_enhancement(lam, r)
    check = enhancement_from_widths(eps, width)
    assert abs(check / enhancement - 1) < 0.03
    cooling = energy_relaxation(lam, r)
    cooling_classical = 3 * lam * 0.5 * r**2 / pi
    # The classical formula omits a relative term of about r^2/18.
    assert abs(cooling / cooling_classical - 1) < r**2 / 18 + 0.006
    assert cooling < 0.2 and cooling < rate / 5
    broad_eV = rate * kT_eV
    kubo = kubo_ratio(broad_eV, kT_eV, ef)
    assert abs(kubo - 1) < 1e-3
    rate_si = rate * planck_rate
    rho = rate_si / (const.epsilon_0 * plasma**2) * 1e8
    cold = 2 * pi * lam * bloch_factor(10.0)
    print(f"{name}: lambda = {lam}, theta = {theta:.0f} K, EF = {ef} eV")
    print(f"{name}: 2 pi lambda = {2 * pi * lam:.3f}, B = {factor:.4f}")
    print(f"{name}: transport rate = {rate:.3f} kT/hbar"
          f" = {rate_si:.3e} 1/s")
    print(f"{name}: full Boltzmann rate = {full:.3f} kT/hbar")
    print(f"{name}: Fermi-level rate = {level:.3f} kT/hbar")
    print(f"{name}: rate using low-T mass = {rate / (1 + lam):.3f} kT/hbar")
    print(f"{name}: hbar/tau = {broad_eV:.4f} eV,"
          f" over EF = {broad_eV / ef:.4f}")
    print(f"{name}: mean free path = {speed / rate_si * 1e9:.2f} nm")
    print(f"{name}: resistivity = {rho:.2f} microohm cm")
    print(f"{name}: upper bound on rate at {theta / 10:.0f} K = {cold:.4f} kT/hbar")
    print(f"{name}: energy relaxation = {cooling:.4f} kT/hbar"
          f" (classical formula {cooling_classical:.4f})")
    print(f"{name}: mass enhancement left at 300 K = {enhancement:.4f}")
    print(f"{name}: Kubo/Drude - 1 = {kubo - 1:.1e}")
    print(f"{name}: Grueneisen = {gamma}, expansion = {expansion:.0e} 1/K")
    print(f"{name}: softening raises lambda by at most about"
          f" {200 * gamma * expansion * T:.0f} %")
    print(f"{name}: electron-electron scale ="
          f" {pi**2 * kT_eV / ef:.3f} kT/hbar")

# At fixed chemical potential a width equal to the Fermi energy raises the
# carrier density, so the bubble must exceed Drude at the original density.
bad = kubo_ratio(10.0, kT_eV, 10.0)
assert bad - 1 > 0.03
print(f"width equal to EF: Kubo/Drude - 1 = {bad - 1:.3f}")
assert 0.5 < coefficient["Cu"] < 1.5
assert coefficient["Pb"] > 5
print(f"rate ratio Pb/Cu = {coefficient['Pb'] / coefficient['Cu']:.1f}")
print("done: every assertion held")
```

Printed output:

```
frozen lattice: lambda = 0.5, 2 pi lambda = 3.142
frozen lattice: states per spin, site, hopping = 0.1427
frozen lattice: kT = 0.01 hopping, rate = 3.15 kT/hbar
frozen lattice: kT = 0.02 hopping, rate = 3.13 kT/hbar
temperature = 300 K, kT = 0.02585 eV
kT/hbar = 3.928e+13 1/s
lambda for a rate of exactly kT/hbar = 0.159
both: plasma energy = 9.0 eV, speed = 1.0e+06 m/s
Cu: lambda = 0.13, theta = 340 K, EF = 7.0 eV
Cu: 2 pi lambda = 0.817, B = 0.9319
Cu: transport rate = 0.761 kT/hbar = 2.990e+13 1/s
Cu: full Boltzmann rate = 0.759 kT/hbar
Cu: Fermi-level rate = 0.737 kT/hbar
Cu: rate using low-T mass = 0.674 kT/hbar
Cu: hbar/tau = 0.0197 eV, over EF = 0.0028
Cu: mean free path = 33.45 nm
Cu: resistivity = 1.81 microohm cm
Cu: upper bound on rate at 34 K = 0.0380 kT/hbar
Cu: energy relaxation = 0.0743 kT/hbar (classical formula 0.0797)
Cu: mass enhancement left at 300 K = 0.0304
Cu: Kubo/Drude - 1 = 1.7e-05
Cu: Grueneisen = 2.0, expansion = 5e-05 1/K
Cu: softening raises lambda by at most about 6 %
Cu: electron-electron scale = 0.036 kT/hbar
Pb: lambda = 1.5, theta = 100 K, EF = 10.0 eV
Pb: 2 pi lambda = 9.425, B = 0.9939
Pb: transport rate = 9.367 kT/hbar = 3.679e+14 1/s
Pb: full Boltzmann rate = 9.383 kT/hbar
Pb: Fermi-level rate = 9.338 kT/hbar
Pb: rate using low-T mass = 3.747 kT/hbar
Pb: hbar/tau = 0.2422 eV, over EF = 0.0242
Pb: mean free path = 2.72 nm
Pb: resistivity = 22.22 microohm cm
Pb: upper bound on rate at 10 K = 0.4387 kT/hbar
Pb: energy relaxation = 0.0791 kT/hbar (classical formula 0.0796)
Pb: mass enhancement left at 300 K = 0.0350
Pb: Kubo/Drude - 1 = 6.3e-05
Pb: Grueneisen = 3.0, expansion = 9e-05 1/K
Pb: softening raises lambda by at most about 16 %
Pb: electron-electron scale = 0.026 kT/hbar
width equal to EF: Kubo/Drude - 1 = 0.090
rate ratio Pb/Cu = 12.3
done: every assertion held
```
